# Mobility Limited by Randomly Oriented Point Dipoles in a Bulk Semiconductor

A donor and an acceptor that sit close together have no net charge, but they still scatter electrons through their dipole field. This problem treats such scattering in a bulk crystal.

Gaussian units are used, with $e>0$ and electron charge $-e$. The electrons have an isotropic parabolic band, $E=\hbar^2k^2/2m$. The dipoles have moment $p$ and density $N$ and are fixed in place. Their directions are uniformly random, independent of one another and of the positions. The medium has static dielectric constant $\kappa$, and screening by free electrons is left out. The moment $p$ is the bare one: two charges $\pm e$ at a distance $d$ have $p=ed$, and the medium enters through $\kappa$.

## (a) One dipole

**Find the Fourier transform of an electron's potential energy near one dipole at the origin.**

The dipole's electrostatic potential is $\mathbf p\cdot\mathbf r/(\kappa r^3)$, so the electron has

$$V(\mathbf r)=-\frac{e}{\kappa}\frac{\mathbf p\cdot\mathbf r}{r^3},\qquad V_{\mathbf q}=\int d^3r\,V(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}.$$

Take the polar axis along $\mathbf q$ and let $u$ be the cosine of the angle between $\mathbf r$ and $\mathbf q$. The part of $\mathbf p$ perpendicular to $\mathbf q$ vanishes in the azimuthal integral. In the remaining part, the volume factor $r^2$ and the numerator $r$ cancel the $r^3$:

$$\int d^3r\,\frac{\mathbf p\cdot\mathbf r}{r^3}e^{-i\mathbf q\cdot\mathbf r}
=2\pi\,\mathbf p\cdot\hat{\mathbf q}\int_0^\infty dr\int_{-1}^{1}du\,u\,e^{-iqru}.$$

Only the odd part of the exponential survives, $-i\sin(qru)$. With $y=qr$, integration by parts gives

$$\int_{-1}^{1}u\sin(yu)\,du=2\left(\frac{\sin y}{y^2}-\frac{\cos y}{y}\right)=-2\frac{d}{dy}\frac{\sin y}{y}.$$

The integral of this over $y$ from 0 to $\infty$ is $2$, because $\sin y/y$ falls from 1 to 0. Since $dr=dy/q$, the transform is $-4\pi i\,\mathbf p\cdot\hat{\mathbf q}/q$, and

$$V_{\mathbf q}=\frac{4\pi i e}{\kappa}\frac{\mathbf p\cdot\mathbf q}{q^2}.$$

The angular integral was done before the radial one. This is the value reached with a spherically symmetric convergence factor at large $r$ that is then removed.

## (b) Many dipoles

**Average the squared matrix element over the dipole directions. Must the positions be uncorrelated?**

In a volume $\Omega$ with dipoles at $\mathbf R_j$, the matrix element between plane waves, with $\mathbf q=\mathbf k'-\mathbf k$, is

$$M=\frac{1}{\Omega}\frac{4\pi i e}{\kappa q^2}\sum_j(\mathbf p_j\cdot\mathbf q)\,e^{-i\mathbf q\cdot\mathbf R_j}.$$

Its squared modulus contains the products $(\mathbf p_i\cdot\mathbf q)(\mathbf p_j\cdot\mathbf q)$. For $i\ne j$ the average factorizes into two averages, each of which is zero. The cross terms therefore vanish even when the positions are correlated. For $i=j$, isotropy makes the three squared components of $\mathbf p$ equal on average, so $\langle(\mathbf p\cdot\mathbf q)^2\rangle=p^2q^2/3$. There are $N\Omega$ such terms:

$$\langle|M|^2\rangle=\frac{S(q)}{\Omega},\qquad S(q)=\frac{16\pi^2Ne^2p^2}{3\kappa^2q^2}.$$

A large sample is assumed to show this average.

## (c) The momentum relaxation rate

**Show which angular weight enters the relaxation time, and find the Born rate.**

Fermi's golden rule gives the elastic transition rate

$$W(\mathbf k,\mathbf k')=\frac{2\pi}{\hbar}\frac{S(q)}{\Omega}\,\delta(E-E').$$

It is symmetric in $\mathbf k$ and $\mathbf k'$, and at fixed energy it depends only on the angle $\theta$ between them. A weak field along $z$ produces a change of the distribution of the form $f_1=g(k)\cos\vartheta$, where $\vartheta$ is the angle between $\mathbf k$ and $z$. Write $\hat{\mathbf k}'=\cos\theta\,\hat{\mathbf k}+\sin\theta\,\hat{\mathbf n}$, with $\hat{\mathbf n}$ perpendicular to $\mathbf k$. Averaging over the azimuth of $\hat{\mathbf n}$ turns $\cos\vartheta'$ into $\cos\theta\cos\vartheta$. Hence

$$\sum_{\mathbf k'}W\,[f_1(\mathbf k')-f_1(\mathbf k)]=-\frac{f_1(\mathbf k)}{\tau},\qquad
\frac1\tau=\sum_{\mathbf k'}W\,(1-\cos\theta).$$

Scattering conserves spin, so the sum becomes $\Omega\int d^3k'/(2\pi)^3$ for one spin. The radial part gives the density of states

$$\frac{1}{2\pi^2}\int dk'\,k'^2\,\delta\!\left(E-\frac{\hbar^2k'^2}{2m}\right)=\frac{mk}{2\pi^2\hbar^2}.$$

What remains is an average over directions, with $c=\cos\theta$:

$$\frac1\tau=\frac{2\pi}{\hbar}\,\frac{mk}{2\pi^2\hbar^2}\;\frac12\int_{-1}^{1}dc\,(1-c)\,S(q).$$

Since $k'=k$, we have $q^2=2k^2(1-c)$. The weight $1-c$ cancels the angular dependence of $S$:

$$(1-c)\,S=\frac{16\pi^2Ne^2p^2}{3\kappa^2}\,\frac{1}{2k^2}=\frac{8\pi^2Ne^2p^2}{3\kappa^2k^2}.$$

The average of a constant is that constant, so

$$\boxed{\frac1{\tau(k)}=\frac{mk}{\pi\hbar^3}\,\frac{8\pi^2Ne^2p^2}{3\kappa^2k^2}=\frac{8\pi Nme^2p^2}{3\kappa^2\hbar^3k}}$$

The squared potential contributes $k^{-2}$ and the density of states $k$, so $\tau\propto k\propto E^{1/2}$. Faster electrons are deflected less.

## (d) Small angles and aligned dipoles

**Is the total scattering rate finite? What changes if all dipoles point the same way?**

Drop the weight $1-c$ and exclude angles below $\theta_0$. Relative to $1/\tau$, the total rate is then

$$\frac12\int_{-1}^{\cos\theta_0}\frac{dc}{1-c}=\frac12\ln\frac{2}{1-\cos\theta_0}=-\ln\sin\frac{\theta_0}{2}.$$

This is 4.74 for $\theta_0=1^\circ$ and 7.04 for $0.1^\circ$, and it grows without limit as $\theta_0\to0$. The added collisions hardly turn the electron, so the momentum rate stays finite.

For the second question, keep the dipole positions random, so that the cross terms still average out for $\mathbf q\neq0$. The factor $\tfrac13$ from part (b) is then replaced by $(\hat{\mathbf p}\cdot\hat{\mathbf q})^2$. For dipoles along $\mathbf k$, the component of $\mathbf q$ is $k(c-1)$, so

$$(\hat{\mathbf p}\cdot\hat{\mathbf q})^2=\frac{k^2(1-c)^2}{2k^2(1-c)}=\frac{1-c}{2}.$$

Its average over $c$ is $\tfrac12$, and the loss of momentum along $\mathbf k$ is $3\times\tfrac12=\tfrac32$ of the random-direction rate. For dipoles across $\mathbf k$, the azimuthal average is half the remainder, $(1+c)/4$, whose mean is $\tfrac14$; the factor is $\tfrac34$. One parallel and two perpendicular directions average to $(\tfrac32+\tfrac34+\tfrac34)/3=1$, as they must. Random orientation thus makes the rate isotropic. These factors describe one electron moving along or across $\mathbf p$; they are not the factors for the mobility. With aligned dipoles $W$ no longer depends on $\theta$ alone, so the single relaxation time of part (c) does not exist. For a current along a unit vector $\hat{\mathbf a}$, the simplest estimate averages $(\hat{\mathbf p}\cdot\hat{\mathbf q})^2(\hat{\mathbf a}\cdot\hat{\mathbf q})^2$ over the directions of $\mathbf q$. This gives $\tfrac15$ along $\mathbf p$ and $\tfrac1{15}$ across it, against $\tfrac19$ for random dipoles, so the factors are $\tfrac95$ and $\tfrac35$. A numerical solution of the angular Boltzmann equation gives 1.78 and 0.59, so the mobility across the dipoles is about three times that along them.

## (e) The mobility

**Find the low-field mobility of nondegenerate electrons and its temperature dependence. Contrast it with the degenerate limit.**

In a field $F$ along $z$ the force is $-eF$. The steady Boltzmann equation, to first order in $F$, is

$$-\frac{eF}{\hbar}\frac{\partial f_0}{\partial k_z}=-\frac{f_1}{\tau}.$$

With $\partial f_0/\partial k_z=\hbar v_z\,\partial f_0/\partial E$ and, for a Maxwellian, $\partial f_0/\partial E=-f_0/k_BT$,

$$f_1=-\frac{eF\tau v_z}{k_BT}f_0,\qquad \langle v_z\rangle=-\frac{eF}{k_BT}\langle v_z^2\tau\rangle_0 .$$

The minus sign says that electrons drift against the field. The mobility is $\mu=|\langle v_z\rangle|/F$. Isotropy replaces $v_z^2$ by $v^2/3=2E/3m$. With $x=E/k_BT$ and the density of states proportional to $x^{1/2}$,

$$\mu=\frac{2e}{3m}\,\frac{\int_0^\infty\tau\,x^{3/2}e^{-x}dx}{\Gamma(3/2)}=\frac em\,\frac{\int_0^\infty\tau\,x^{3/2}e^{-x}dx}{\Gamma(5/2)},$$

because $\Gamma(5/2)=\tfrac32\Gamma(3/2)$. Part (c) gives

$$\tau=\tau_Tx^{1/2},\qquad \tau_T=\frac{3\kappa^2\hbar^3k_T}{8\pi Nme^2p^2},\qquad k_T=\frac{\sqrt{2mk_BT}}{\hbar}.$$

The integral is $\int_0^\infty x^2e^{-x}dx=2$, and $\Gamma(5/2)=3\sqrt\pi/4$, so the mean relaxation time is $8\tau_T/(3\sqrt\pi)=1.5045\,\tau_T$. Then

$$\mu=\frac em\,\frac{8}{3\sqrt\pi}\,\frac{3\kappa^2\hbar^2\sqrt{2mk_BT}}{8\pi Nme^2p^2},$$

$$\boxed{\mu=\frac{\sqrt2\,\kappa^2\hbar^2\,(k_BT)^{1/2}}{\pi^{3/2}\,N\,m^{3/2}\,e\,p^2}}$$

At fixed $N$, $p$, $\kappa$ and $m$, the dipole-limited mobility rises as $T^{1/2}$. The whole dependence comes from the thermal electrons becoming faster.

In the degenerate limit $-\partial f_0/\partial E$ is concentrated at the Fermi energy, and $\mu=e\tau(k_F)/m$. With screening still ignored,

$$\mu_{\rm deg}=\frac{3\kappa^2\hbar^3k_F}{8\pi Nm^2ep^2},\qquad k_F=(3\pi^2n)^{1/3}.$$

This depends on the electron density $n$ but not on temperature. For the parameters of part (g) at 300 K, the full Fermi average exceeds it by 13 % at $n=10^{19}$ cm$^{-3}$ and by under 1 % at $10^{20}$ cm$^{-3}$. Screening is not small here: Thomas–Fermi screening raises $\mu_{\rm deg}$ by a factor of about 2.2 and 1.6 at these densities, and Lindhard screening by about 1.9 and 1.5. The ionized donors that supply so many electrons would by themselves limit the mobility to about 450 and 280 cm$^2$/Vs in a screened Born estimate, far below $\mu_{\rm deg}\approx6100$ and 13 000, so the dipoles would hardly be visible there. The square-root law therefore needs nondegenerate electrons.

## (f) How good is the Born approximation?

**Find the dimensionless strength of the scattering, and decide whether higher orders change the temperature law.**

With $v=\hbar k/m$, the momentum-transfer cross section is

$$\sigma=\frac{1}{Nv\tau}=\frac{8\pi}{3}\,\frac{\lambda^2}{k^2},\qquad \lambda=\frac{mep}{\kappa\hbar^2}.$$

For a pair, $\lambda=d/a^*$, where $a^*=\kappa\hbar^2/(me^2)$ is the effective Bohr radius. Multiplying the Schrödinger equation for one dipole by $2m/\hbar^2$ gives

$$-\nabla^2\psi-2\lambda\,\frac{\hat{\mathbf p}\cdot\hat{\mathbf r}}{r^2}\,\psi=k^2\psi .$$

In the variable $k\mathbf r$ the wavenumber disappears. The full cross section must then be a function of $\lambda$ divided by $k^2$. For independent point dipoles, higher orders change the prefactor of the mobility but leave $T^{1/2}$ intact.

This argument needs a potential that brings in no length of its own. Let $w$ be an eigenvalue of the angular operator $L^2/\hbar^2-2\lambda\,\hat{\mathbf p}\cdot\hat{\mathbf r}$. Near the origin $\psi\propto r^\nu$ with $\nu(\nu+1)=w$, so $\nu=-\tfrac12\pm\sqrt{\tfrac14+w}$. If the lowest $w$ falls below $-\tfrac14$, the exponents become complex, the solution oscillates without end towards the origin, and the finite size of the dipole must fix it. Numerically this happens at $\lambda=0.6393$. Below this value a pair of finite length $d$ still mixes in the second exponent, with a weight that scales as $(kd)^{2\sqrt{1/4+w}}$ and dies slowly as $\lambda$ nears the critical value. At $\lambda=0.5$ the cross section of two point charges lies 7 % below the point-dipole value at $kd=0.1$ and 13 % below it at $kd=0.3$, so for real pairs the square-root law is only approximate.

Reversing every dipole changes the sign of $\lambda$ but not the orientation average. The first relative correction to $\sigma$ is therefore of order $\lambda^2$. A partial-wave solution, which does not use the Born formula, gives 1.00009 times the Born cross section at $\lambda=0.01$.

## (g) Compensated gallium nitride

**Evaluate the mobility for $m=0.20$ free-electron masses, $\kappa=9.5$, $d=0.50$ nm and $N=5\times10^{18}$ cm$^{-3}$.**

The effective Bohr radius is 2.514 nm, so $\lambda=0.50/2.514=0.199$, well below the critical value. The moment is 24.0 debye. At 300 K, $k_T=0.3684$ nm$^{-1}$, and $N=0.005$ nm$^{-3}$. The mean free path at $E=k_BT$ is

$$\frac{1}{N\sigma}=\frac{3k_T^2}{8\pi\lambda^2N}=\frac{3(0.3684)^2}{8\pi(0.1989)^2(0.005)}\ \text{nm}=81.9\ \text{nm}.$$

The corresponding time is $\tau_T=0.384$ ps. The thermal average is $1.5045\times0.384=0.578$ ps, and multiplication by $e/m$ gives $\mu=5080$ cm$^2$/Vs. Halving the temperature divides this by $\sqrt2$, to about 3590 at 150 K; doubling it gives about 7200 at 600 K.

At this $\lambda$ the full cross section is 1.036 times the Born value. The mobility for ideal point dipoles is thus about 3.5 % below the Born result, at each temperature.

## (h) What the model leaves out

**With $10^{16}$ free electrons per cm$^3$, where could the square-root law be seen?**

Screening multiplies $S$ by $[q^2/(q^2+q_D^2)]^2$, with $q_D^2=4\pi ne^2/(\kappa k_BT)$. It raises the dipole mobility by 2.9 % at 150 K and 0.9 % at 300 K. The rise between these temperatures becomes $1.414\times1.0090/1.0291\approx1.39$, slightly weaker than $\sqrt2$. The finite pair length adds 0.5 % and 1.0 % in Born order, and about 1.4 % and 2.2 % in a full partial-wave solution for two point charges. Degeneracy adds about 0.1 % or less. A mass 10 % larger lowers the mobility by 13 %; this is a measure of sensitivity, not a calculation for an anisotropic band.

The product of $k_T$ and the mean free path is 30 at 300 K and 11 at 150 K. It scales as $T^{3/2}$, reaching about 4 at 77 K and 1 near 30 K, so treating collisions as separate events becomes doubtful on strong cooling.

Other scattering matters more. The following mobilities are in cm$^2$/Vs. The phonon values are estimates from rough material constants (optical phonon energy 91 meV, high-frequency dielectric constant 5.4, squared piezoelectric coupling 0.02, deformation potential 8 eV, stiffness 400 GPa). The optical one uses the total rate of scattering out of a state. Including scattering into the state raises the 300 K values for optical phonons, all except dipoles and all together to about 2600, 1500 and 1080; at 150 K the optical value rises to about 97 000 and the two totals move by about 1 %.

| Mechanism | 150 K | 300 K |
|---|---:|---:|
| Dipoles | 3590 | 5080 |
| Charged centres, $10^{16}$ cm$^{-3}$ | 22 000 | 51 000 |
| Polar optical phonons | 86 000 | 2100 |
| Piezoelectric phonons | 11 000 | 7800 |
| Acoustic deformation | 60 000 | 21 000 |
| All except dipoles | 5300 | 1270 |
| All together | 2100 | 940 |

The last two rows add the rates at each energy before averaging. With these values of $d$ and $N$, dipoles are the strongest single mechanism listed at 150 K, and they lower the total from 5300 to 2100. The dipole mobility scales as $d^{-2}$: for pairs on neighbouring sites, $d\approx0.195$ nm, it would be about 24 000 at 150 K, and both piezoelectric scattering and, slightly, the charged centres would then be stronger. At 300 K optical phonons lead, and dipoles lower the total by about a quarter. At fixed electron density the total mobility peaks near 150 K: it is about 1750 at 77 K and 1950 at 100 K, and above 150 K it falls on heating although its dipole part keeps rising. A fixed density is an idealization on the cold side: of $10^{16}$ cm$^{-3}$ donors bound by about 30 meV, roughly 80 % are ionized at 150 K, half at 100 K and a third at 77 K. The square-root law thus describes a component of the mobility, which has to be separated from the rest.

The mass and dielectric constant are rough typical values for GaN. The pair density is far above the doping of a lightly doped power-device drift layer, roughly $10^{16}$ cm$^{-3}$, and stands for heavily compensated material. The assumption most at risk there is complete pairing. The length $N^{-1/3}$ is 5.8 nm, so pairs only 0.5 nm apart require donors and acceptors to associate. At fixed screening, $1.0\times10^{17}$ cm$^{-3}$ of separate charges already match the dipoles at 300 K. If a tenth of the pairs were broken, they would leave $10^{18}$ cm$^{-3}$ charges. In the same Born estimate these alone would limit the mobility to about 500 cm$^2$/Vs, a tenth of the dipole value. That figure is good only to about a factor of two. The screening length, 37 nm, exceeds the 10 nm spacing of the charges, and the random potential is about $3k_BT$, so linear screening no longer holds. Cutting the Coulomb field off at half the spacing instead gives about 1100 cm$^2$/Vs, still far below the dipole value.

The result is also restricted to low fields. With dipoles alone, the drift velocity reaches a tenth of the thermal speed $\hbar k_T/m$ at 420 V/cm. This field is the same at both temperatures, because that speed and the mobility both scale as $T^{1/2}$. Dipole scattering is elastic and removes no energy, so heating must also be small. For a Maxwellian cooled by optical phonons alone, this field heats the electrons by about 1 K at 150 K but by about 30 K at 77 K, where the low-field range ends sooner. The field of 420 V/cm is far below the blocking fields of GaN power devices, which are of order MV/cm, so the formula concerns ohmic conduction and not the blocking state.

## Values computed for the example and the checks

```
effective mass / free mass: 0.20
static, high-frequency dielectric constants: 9.5, 5.4
pair separation: 0.50 nm
dipole moment: 24.0 debye
pair density: 5.0e+18 cm^-3
free-electron density: 1.0e+16 cm^-3
optical phonon energy: 91 meV
piezo coupling squared: 0.020
deformation potential: 8.0 eV
elastic stiffness: 400 GPa
effective Bohr radius: 2.514 nm
dipole strength, critical strength: 0.1989, 0.6393
full / Born cross section, strength 0.01: 1.00009
full / Born cross section, example: 1.0362
rate for dipoles along, across k / average: 1.500, 0.750
out rate / momentum rate, cut 1, 0.1 deg: 4.74, 7.04
wavenumber at E = kT, 300 K: 0.3684 nm^-1
relaxation time at E = kT, 300 K: 0.3840 ps
thermal average of sqrt(E/kT): 1.5045
mean relaxation time, 300 K: 0.5777 ps
dipole mobility, 150 K: 3592 cm2/Vs
dipole mobility, 300 K: 5080 cm2/Vs
dipole mobility, 600 K: 7185 cm2/Vs
temperature exponent, 150 to 600 K: 0.50000
mobility ratio for 10 % larger mass: 0.867
150 K screened / unscreened mobility: 1.0291
150 K finite pair / point mobility: 1.0051
150 K degenerate / classical mobility: 1.00130
150 K mean free path at E = kT: 40.9 nm
150 K k times mean free path: 10.7
150 K field for drift = 0.1 thermal speed: 420 V/cm
150 K charged-centre mobility (1e16 cm^-3): 22486 cm2/Vs
150 K charged density matching dipoles: 6.26e+16 cm^-3
150 K optical-phonon mobility: 8.58e+04 cm2/Vs
150 K piezoelectric mobility: 11028 cm2/Vs
150 K acoustic mobility: 60383 cm2/Vs
150 K total mobility without dipoles: 5313 cm2/Vs
150 K total mobility with dipoles: 2102 cm2/Vs
300 K screened / unscreened mobility: 1.0090
300 K finite pair / point mobility: 1.0102
300 K degenerate / classical mobility: 1.00046
300 K mean free path at E = kT: 81.9 nm
300 K k times mean free path: 30.2
300 K field for drift = 0.1 thermal speed: 420 V/cm
300 K charged-centre mobility (1e16 cm^-3): 50578 cm2/Vs
300 K charged density matching dipoles: 9.96e+16 cm^-3
300 K optical-phonon mobility: 2.05e+03 cm2/Vs
300 K piezoelectric mobility: 7798 cm2/Vs
300 K acoustic mobility: 21349 cm2/Vs
300 K total mobility without dipoles: 1268 cm2/Vs
300 K total mobility with dipoles: 942 cm2/Vs
```
